**Sulfur chemical potential from level sums of an S2 vapour**

The program tests the formula for $\Delta\mu_S$, the sulfur chemical potential per atom measured from half the electronic energy of S$_2$, at temperature $T$ and S$_2$ partial pressure $p$. The molecule is described by its thermal wavelength $\lambda$, rotational constant $B$, vibrational quantum $\hbar\omega$ and three spin states. Explicit sums over box, rotational and vibrational levels, followed by a difference of the free energy in molecule number, are asserted to agree with the formula within $2\times10^{-5}$ eV; both print $-1.48945$ eV at 1000 K and 1 Torr. Direct minimisation of a closed system of gas and binding sites confirms the factor one half between atom and molecule. Further assertions cover the pressure dependence, enthalpy, entropy, and the pressure and slope of a model edge transition at 1000 K. A radial Schrödinger calculation in a Morse well is asserted to shift the result by less than 2 meV, and the output shows $-0.878$ meV. The remaining estimates use rough inputs; the largest is the vibrational free energy of sulfur in the solid, $-0.165$ eV per atom.

## Program and output

```python
"""
Result under test: the chemical potential of sulfur held in equilibrium with
an ideal S2 vapour, per S atom and measured from half the electronic energy
of S2 at the bottom of its potential well:

  dmu = (1/2) * { kT ln(p lam^3/kT) - kT ln(kT/(2B))
                  + w/2 + kT ln(1 - exp(-w/kT)) - kT ln 3 }

T temperature, p partial pressure of S2, lam thermal wavelength of S2,
B = hbar^2/(2I) rotational constant, w vibrational quantum, 3 = spin triplet.
Internal units are SI; energies are printed in eV or meV.
The molecular parameters are round, rough values in the regime of S2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

k, h, hbar, eV = const.k, const.h, const.hbar, const.e
torr, bar = const.torr, const.bar

# Model parameters
atom_mass = 32.0 * const.atomic_mass
bond = 0.19e-9
w = 0.090 * eV
spin_states = 3
T0, p0 = 1000.0, 1.0 * torr
mu_edge = -1.4 * eV          # model edge transition

M = 2 * atom_mass
reduced_mass = atom_mass / 2
B = hbar**2 / (2 * reduced_mass * bond**2)
box = 1.0e-6                 # edge of the cubic box used in the level sums
volume = box**3


# ---------- derived formulas ----------
def wavelength(T, mass=M):
    return h / np.sqrt(2 * np.pi * mass * k * T)


def contributions(T, p):
    """Terms per S atom: translation at 1 bar, pressure, rotation,
    vibration with zero-point energy, spin."""
    kT = k * T
    return 0.5 * np.array([
        kT * np.log(bar * wavelength(T)**3 / kT),
        kT * np.log(p / bar),
        -kT * np.log(kT / (2 * B)),
        w / 2 + kT * np.log(1 - np.exp(-w / kT)),
        -kT * np.log(spin_states)])


def dmu(T, p):
    return contributions(T, p).sum()


def enthalpy(T):
    return 3.5 * k * T + w / 2 + w / np.expm1(w / (k * T))


def entropy(T, p):
    kT = k * T
    u = w / kT
    return k * (3.5 - np.log(p * wavelength(T)**3 / kT)
                + np.log(kT / (2 * B)) + u / np.expm1(u)
                - np.log(1 - np.exp(-u)) + np.log(spin_states))


def boundary_pressure(T, mu):
    kT = k * T
    q_internal = (kT / (2 * B) * np.exp(-w / (2 * kT))
                  / (1 - np.exp(-w / kT)) * spin_states)
    return kT / wavelength(T)**3 * q_internal * np.exp(2 * mu / kT)


# ---------- independent road: explicit sums over energy levels ----------
def sum_levels(energy, weight, T):
    boltz = weight * np.exp(-energy / (k * T))
    return boltz.sum(), (energy * boltz).sum() / boltz.sum()


n_box = np.arange(1, 1400001, dtype=float)
box_levels = h**2 * n_box**2 / (8 * M * box**2)
N_odd = np.arange(1, 500, 2, dtype=float)
N_even = np.arange(0, 500, 2, dtype=float)
v = np.arange(0, 200, dtype=float)


def level_sums(T):
    q_line, e_line = sum_levels(box_levels, 1.0, T)
    q_rot, e_rot = sum_levels(B * N_odd * (N_odd + 1), 2 * N_odd + 1, T)
    q_vib, e_vib = sum_levels(w * (v + 0.5), 1.0, T)
    log_q = 3 * np.log(q_line) + np.log(q_rot * q_vib * spin_states)
    return log_q, 3 * e_line + e_rot + e_vib, q_line, q_rot, q_vib


def gas_free_energy(N, T, log_q):
    return -k * T * (N * log_q - gammaln(N + 1))


def dmu_from_levels(T, p, log_q):
    """Half the central difference of the free energy in molecule number."""
    N = p * volume / (k * T)
    return 0.25 * (gas_free_energy(N + 1, T, log_q)
                   - gas_free_energy(N - 1, T, log_q))


kT = k * T0
lam = wavelength(T0)
log_q0, energy0, q_line0, q_rot0, q_vib0 = level_sums(T0)

# Single factors of the partition function
assert abs(q_line0 * lam / box - 1) < 1e-5
assert abs(q_rot0 / (kT / (2 * B) + 1 / 6) - 1) < 1e-6
q_even, _ = sum_levels(B * N_even * (N_even + 1), 2 * N_even + 1, T0)
assert abs(q_rot0 / (q_rot0 + q_even) - 0.5) < 1e-3
u0 = w / kT
assert abs(q_vib0 * (1 - np.exp(-u0)) * np.exp(u0 / 2) - 1) < 1e-10

# Whole chemical potential; the tolerance covers the rotational term of
# relative size B/(3kT) and the finite number of molecules in the box
mu_levels = dmu_from_levels(T0, p0, log_q0)
assert abs(mu_levels - dmu(T0, p0)) < 2e-5 * eV

# Pressure dependence, again from the level sums
rise = dmu_from_levels(T0, 10 * p0, log_q0) - mu_levels
decade = 0.5 * kT * np.log(10)
assert abs(rise - decade) < 1e-5 * eV

# Factor one half: closed system of gas and binding sites, minimised directly
sites, atoms, site_energy = 20000, 30000, -1.5 * eV
bound = np.arange(2, sites, 2, dtype=float)
mixing = gammaln(sites + 1) - gammaln(bound + 1) - gammaln(sites - bound + 1)
total_F = (bound * site_energy - kT * mixing
           + gas_free_energy((atoms - bound) / 2, T0, log_q0))
best = int(np.argmin(total_F))
assert 0 < best < len(bound) - 1
n_best = bound[best]
p_closed = (atoms - n_best) / 2 * kT / volume
mu_sites = site_energy + kT * np.log(n_best / (sites - n_best))
assert abs(mu_sites - dmu(T0, p_closed)) < 1e-4 * eV

# Enthalpy from level averages, entropy from a temperature difference
assert abs(energy0 + kT - enthalpy(T0)) < 5e-5 * eV
step = 2.0
log_q_up = level_sums(T0 + step)[0]
log_q_down = level_sums(T0 - step)[0]
s_numeric = -2 * (dmu_from_levels(T0 + step, p0, log_q_up)
                  - dmu_from_levels(T0 - step, p0, log_q_down)) / (2 * step)
s0 = entropy(T0, p0)
assert abs(s_numeric / s0 - 1) < 1e-4
assert abs(0.5 * (enthalpy(T0) - T0 * s0) - dmu(T0, p0)) < 1e-9 * eV


# Boundary pressure and its slope by root finding on the level sums
def root_log_pressure(T, log_q):
    return brentq(lambda x: (dmu_from_levels(T, np.exp(x) * torr, log_q)
                             - mu_edge) / eV, np.log(0.5), np.log(100.0))


log_p_edge = root_log_pressure(T0, log_q0)
p_edge = boundary_pressure(T0, mu_edge)
assert abs(log_p_edge - np.log(p_edge / torr)) < 1e-3
slope_numeric = (root_log_pressure(T0 + step, log_q_up)
                 - root_log_pressure(T0 - step, log_q_down)) / (2 * step)
slope = entropy(T0, p_edge) / kT
assert abs(slope_numeric / slope - 1) < 1e-3
T_edge = brentq(lambda T: (dmu(T, p0) - mu_edge) / eV, 600, 1400)

# ---------- sizes of neglected effects (rough inputs) ----------
# Rotating anharmonic molecule: radial Schroedinger equation, Morse well
well_depth = 4.4 * eV
spacing = 1.0e-12
r = 0.14e-9 + spacing * np.arange(181)
morse_a = w / hbar * np.sqrt(reduced_mass / (2 * well_depth))
morse = well_depth * (1 - np.exp(-morse_a * (r - bond)))**2
diff = np.subtract.outer(np.arange(len(r)), np.arange(len(r)))
safe = np.where(diff == 0, 1, diff)
kinetic = (hbar**2 / (2 * reduced_mass * spacing**2)
           * np.where(diff == 0, np.pi**2 / 3,
                      2.0 * (-1.0)**np.abs(diff) / safe**2))
q_radial = 0.0
for N in range(1, 262, 2):
    centrifugal = hbar**2 * N * (N + 1) / (2 * reduced_mass * r**2)
    levels = np.linalg.eigvalsh((kinetic + np.diag(morse + centrifugal)) / eV)
    q_radial += (2 * N + 1) * np.exp(-levels * eV / kT).sum()
shift_radial = -0.5 * kT * np.log(q_radial / (q_rot0 * q_vib0))
assert abs(shift_radial) < 2e-3 * eV

# Spin splitting about its centre, and the low doubly degenerate singlet
split, singlet = 0.003 * eV, 0.55 * eV
q_electronic = (np.exp(2 * split / (3 * kT)) + 2 * np.exp(-split / (3 * kT))
                + 2 * np.exp(-singlet / kT))
shift_electronic = -0.5 * kT * np.log(q_electronic / spin_states)

# Gas imperfection and quantum degeneracy
virial = 0.2e-27
shift_virial = 0.5 * virial * p0
degeneracy = p0 * lam**3 / kT

# Other vapour species; nine atomic states give an upper estimate for S
p_atom = (9 * kT / wavelength(T0, atom_mass)**3
          * np.exp((dmu(T0, p0) - well_depth / 2) / kT))
H3, S3 = 0.5 * eV, 9.0       # heat released and entropy lost/k, 3/2 S2 -> S3
ratio_S3 = np.exp(H3 / kT - S3) * np.sqrt(p0 / bar)
H8, S8 = 4.3 * eV, 58.0      # the same for 4 S2 -> S8
T_S8 = H8 / (k * (S8 + 3 * np.log(bar / p0)))

# Three harmonic modes of each sulfur atom in the solid
w_solid = 0.045 * eV
F_solid = 3 * kT * np.log(2 * np.sinh(w_solid / (2 * kT)))
pressure_factor = np.exp(2 * F_solid / kT)

# ---------- printed numbers ----------
print(f"Mass of S atom: {atom_mass / const.atomic_mass:.1f} u")
print(f"Bond length: {bond * 1e9:.2f} nm")
print(f"Vibrational quantum: {w / eV * 1e3:.1f} meV")
print(f"Temperature: {T0:.0f} K")
print(f"S2 partial pressure: {p0 / torr:.2f} Torr")
print(f"Reference pressure 1 bar: {bar / torr:.2f} Torr")
print(f"Thermal energy kT: {kT / eV:.5f} eV")
print(f"Thermal wavelength: {lam * 1e9:.5f} nm")
print(f"Rotational constant B: {B / eV * 1e3:.5f} meV")
print(f"Rotational sum, odd N: {q_rot0:.2f}")
print(f"Rotational formula kT/2B: {kT / (2 * B):.2f}")
print(f"Vibrational ratio w/kT: {u0:.4f}")
names = ["translation at 1 bar", "pressure", "rotation",
         "vibration with zero point", "spin triplet"]
for name, value in zip(names, contributions(T0, p0)):
    print(f"Per S, {name}: {value / eV:.4f} eV")
print(f"dmu_S, formula: {dmu(T0, p0) / eV:.5f} eV")
print(f"dmu_S, level sums: {mu_levels / eV:.5f} eV")
print(f"dmu_S without zero point: {(dmu(T0, p0) - w / 4) / eV:.4f} eV")
print(f"Zero-point energy per S: {w / 4 / eV:.4f} eV")
print(f"Symmetry number, per S: {0.5 * kT * np.log(2) / eV:.4f} eV")
print(f"Rise per pressure decade: {decade / eV:.4f} eV")
print(f"Enthalpy per S2 from well bottom: {enthalpy(T0) / eV:.4f} eV")
print(f"Entropy per S2: {s0 / k:.3f} k")
print(f"Site test, dmu_S from sites: {mu_sites / eV:.5f} eV")
print(f"Site test, dmu_S from gas: {dmu(T0, p_closed) / eV:.5f} eV")
for T in (800.0, 1000.0, 1200.0):
    print(f"dmu_S at {T:.0f} K, 1 Torr: {dmu(T, p0) / eV:.4f} eV")
print(f"Model edge transition at dmu_S: {mu_edge / eV:.2f} eV")
for T in (800.0, 1000.0, 1200.0):
    print(f"Edge boundary at {T:.0f} K: "
          f"{boundary_pressure(T, mu_edge) / torr:.3e} Torr")
print(f"Edge boundary at 1 Torr: {T_edge:.1f} K")
print(f"Slope d ln p/dT at 1000 K: {slope:.5f} 1/K")
print(f"Rough well depth: {well_depth / eV:.1f} eV")
print(f"Anharmonic rotor shift: {shift_radial / eV * 1e3:.3f} meV")
print(f"Rough spin splitting: {split / eV * 1e3:.1f} meV")
print(f"Rough singlet energy: {singlet / eV:.2f} eV")
print(f"Electronic-level shift: {shift_electronic / eV * 1e3:.4f} meV")
print(f"Rough virial coefficient size: {virial * 1e27:.1f} nm^3")
print(f"Gas imperfection size: {shift_virial / eV:.1e} eV")
print(f"Degeneracy p lam^3/kT: {degeneracy:.2e}")
print(f"Pressure ratio S/S2, upper estimate: {p_atom / p0:.1e}")
print(f"Rough S3 heat, entropy loss: {H3 / eV:.1f} eV, {S3:.0f} k")
print(f"Pressure ratio S3/S2: {ratio_S3:.1e}")
print(f"Rough S8 heat, entropy loss: {H8 / eV:.1f} eV, {S8:.0f} k")
print(f"S8 equals S2 at 1 Torr each: {T_S8:.0f} K")
print(f"Rough solid mode quantum: {w_solid / eV * 1e3:.0f} meV")
print(f"Solid vibrational free energy per S: {F_solid / eV:.4f} eV")
print(f"Resulting boundary pressure factor: {pressure_factor:.4f}")
print("every check passed")
```

Printed output:

```
Mass of S atom: 32.0 u
Bond length: 0.19 nm
Vibrational quantum: 90.0 meV
Temperature: 1000 K
S2 partial pressure: 1.00 Torr
Reference pressure 1 bar: 750.06 Torr
Thermal energy kT: 0.08617 eV
Thermal wavelength: 0.00690 nm
Rotational constant B: 0.03619 meV
Rotational sum, odd N: 1190.88
Rotational formula kT/2B: 1190.71
Vibrational ratio w/kT: 1.0444
Per S, translation at 1 bar: -0.8555 eV
Per S, pressure: -0.2852 eV
Per S, rotation: -0.3052 eV
Per S, vibration with zero point: 0.0038 eV
Per S, spin triplet: -0.0473 eV
dmu_S, formula: -1.48945 eV
dmu_S, level sums: -1.48945 eV
dmu_S without zero point: -1.5119 eV
Zero-point energy per S: 0.0225 eV
Symmetry number, per S: 0.0299 eV
Rise per pressure decade: 0.0992 eV
Enthalpy per S2 from well bottom: 0.3955 eV
Entropy per S2: 39.158 k
Site test, dmu_S from sites: -1.48930 eV
Site test, dmu_S from gas: -1.48930 eV
dmu_S at 800 K, 1 Torr: -1.1561 eV
dmu_S at 1000 K, 1 Torr: -1.4894 eV
dmu_S at 1200 K, 1 Torr: -1.8305 eV
Model edge transition at dmu_S: -1.40 eV
Edge boundary at 800 K: 8.448e-04 Torr
Edge boundary at 1000 K: 7.972e+00 Torr
Edge boundary at 1200 K: 4.128e+03 Torr
Edge boundary at 1 Torr: 946.8 K
Slope d ln p/dT at 1000 K: 0.03708 1/K
Rough well depth: 4.4 eV
Anharmonic rotor shift: -0.878 meV
Rough spin splitting: 3.0 meV
Rough singlet energy: 0.55 eV
Electronic-level shift: -0.0544 meV
Rough virial coefficient size: 0.2 nm^3
Gas imperfection size: 8.3e-08 eV
Degeneracy p lam^3/kT: 3.17e-12
Pressure ratio S/S2, upper estimate: 2.6e-07
Rough S3 heat, entropy loss: 0.5 eV, 9 k
Pressure ratio S3/S2: 1.5e-03
Rough S8 heat, entropy loss: 4.3 eV, 58 k
S8 equals S2 at 1 Torr each: 641 K
Rough solid mode quantum: 45 meV
Solid vibrational free energy per S: -0.1650 eV
Resulting boundary pressure factor: 0.0217
every check passed
```
